# Why a negative D11 does not prove instability in ternary diffusion: a program that tests the result

```python
"""
Result under test: in a ternary solution with diffusivity matrix D = L G, where
L (mobility) is symmetric positive definite and G (free-energy Hessian) is
symmetric, the signs of the eigenvalues of D are those of G.  A negative D11
therefore does not prove instability.  Example: L = (1,-2;-2,5), G = (1,1;1,2).

Symbols: x = atomic fractions of components 1,2,3 (3 is dependent);
c = amplitudes of a composition wave in x1,x2; k = its wavenumber;
D0 = unit of diffusivity; G is in units of 6 kT, L in units of D0/(6 kT);
tau = k^2 D0 t = reduced time; F = c.G.c/2 = twice the mean excess
free energy per atom of the wave.
The independent side uses atomic fluxes in the lattice frame, driven by the
chemical potentials of a regular solution.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

L = np.array([[1.0, -2.0], [-2.0, 5.0]])
G = np.array([[1.0, 1.0], [1.0, 2.0]])
D = L @ G
slow, fast = np.sort(np.linalg.eigvals(D).real)
assert np.all(np.linalg.eigvalsh(L) > 0) and np.all(np.linalg.eigvalsh(G) > 0)
assert D[0, 0] < 0 < slow
assert np.allclose([slow, fast], [(7 - 45**0.5) / 2, (7 + 45**0.5) / 2])

# ---- Sign theorem on random matrices of order 2 to 4
rng = np.random.default_rng(4)
tested = stable_negative = unstable_positive = 0
for trial in range(3000):
    n = 2 + trial % 3
    root = rng.normal(size=(n, n))
    mobility = root @ root.T + 0.1 * np.eye(n)
    sym = rng.normal(size=(n, n))
    hessian = sym + sym.T + rng.uniform(0, 4) * np.eye(n)
    g_eigs = np.linalg.eigvalsh(hessian)
    if np.min(np.abs(g_eigs)) < 1e-3:
        continue
    product = mobility @ hessian
    d_eigs = np.linalg.eigvals(product)
    assert np.max(np.abs(d_eigs.imag)) < 1e-6 * np.max(np.abs(d_eigs))
    assert np.sum(d_eigs.real < 0) == np.sum(g_eigs < 0)
    tested += 1
    stable_negative += int(g_eigs[0] > 0 and product[0, 0] < 0)
    unstable_positive += int(g_eigs[0] < 0 and product[0, 0] > 0)
assert stable_negative > 0 and unstable_positive > 0

# ---- Atomic model that realises L and G at one composition
x0 = np.array([0.2, 0.5, 0.3])
g_unit = 6.0                                  # unit of G in kT
frame = np.eye(3) - np.outer(x0, np.ones(3))  # lattice to number-fixed frame
pairs = [(0, 0), (0, 1), (1, 1)]
weights = np.linalg.solve(np.array([frame[i] * frame[j] for i, j in pairs]),
                          np.array([L[i, j] for i, j in pairs]))
assert np.all(weights > 0)                    # fraction times atomic mobility
tracer = weights / x0 / g_unit                # atomic mobility times kT, in D0

ideal = np.array([[1 / x0[0] + 1 / x0[2], 1 / x0[2]],
                  [1 / x0[2], 1 / x0[1] + 1 / x0[2]]])
excess = g_unit * G - ideal
w13, w23 = -excess[0, 0] / 2, -excess[1, 1] / 2
w12 = excess[0, 1] + w13 + w23
W = np.array([[0, w12, w13], [w12, 0, w23], [w13, w23, 0]])


def free_energy(x):
    """Free energy per atom in kT."""
    return np.sum(x * np.log(x), axis=0) + 0.5 * np.sum(x * (W @ x), axis=0)


def potentials(x):
    """Chemical potentials in kT, up to constants."""
    return np.log(x) + W @ x - 0.5 * np.sum(x * (W @ x), axis=0)


def number_frame_flux(x, grad_mu):
    mobility = tracer if x.ndim == 1 else tracer[:, None]
    lattice_flux = -x * mobility * grad_mu
    return lattice_flux - x * np.sum(lattice_flux, axis=0)


# Hessian from finite differences of the free energy
step = 1e-3
dirs = np.array([[1.0, 0, -1], [0, 1.0, -1]])
hess_fd = np.zeros((2, 2))
for i in range(2):
    for j in range(2):
        hess_fd[i, j] = sum(
            si * sj * free_energy(x0 + step * (si * dirs[i] + sj * dirs[j]))
            for si in (1, -1) for sj in (1, -1)) / (4 * step**2)
assert np.allclose(hess_fd, g_unit * G, atol=2e-3)


def flux_for_gradient(direction):
    eps = 1e-5
    grad_mu = (potentials(x0 + eps * direction)
               - potentials(x0 - eps * direction)) / (2 * eps)
    return number_frame_flux(x0, grad_mu)


D_atomic = -np.array([flux_for_gradient(d)[:2] for d in dirs]).T
assert np.allclose(D_atomic, D, atol=1e-6)

# Same alloy with component 2 dependent; independent components are 1 and 3
dirs_13 = np.array([[1.0, -1, 0], [0, -1, 1.0]])
D_13 = -np.array([flux_for_gradient(d)[[0, 2]] for d in dirs_13]).T
change = np.array([[1.0, 0], [-1, -1]])
assert np.allclose(D_13, change @ D @ np.linalg.inv(change), atol=1e-6)
assert np.all(D_13 > 0)

# Convexity of the model free energy over the composition triangle
min_curvature = np.inf
for a in np.arange(0.01, 0.985, 0.01):
    for b in np.arange(0.01, 0.995 - a, 0.01):
        r = 1 - a - b
        if r < 0.005:
            continue
        h = excess + np.array([[1 / a + 1 / r, 1 / r],
                               [1 / r, 1 / b + 1 / r]])
        min_curvature = min(min_curvature, np.linalg.eigvalsh(h)[0])
assert min_curvature > 0

# ---- Transient of a wave that starts in x1 with x2 uniform
start = np.array([1.0, 0.0])


def wave(tau):
    return expm(-D * tau) @ start


def energy(tau):
    return 0.5 * wave(tau) @ G @ wave(tau)


weight_slow = (fast + 1) / (fast - slow)
weight_fast = -(slow + 1) / (fast - slow)
for tau in (0.1, 0.7, 3.0):
    closed = weight_slow * np.exp(-slow * tau) + weight_fast * np.exp(-fast * tau)
    assert abs(closed - wave(tau)[0]) < 1e-10
    force = G @ wave(tau)
    slope = (energy(tau + 1e-4) - energy(tau - 1e-4)) / 2e-4
    assert abs(slope + force @ L @ force) < 1e-5
tau_peak = np.log(fast) / (fast - slow)
found = minimize_scalar(lambda s: -wave(s)[0], bounds=(0, 3), method="bounded",
                        options={"xatol": 1e-9})
assert abs(found.x - tau_peak) < 1e-5
tau_back = brentq(lambda s: wave(s)[0] - 1, tau_peak, 10)


def simulate(delta, times, cells=40):
    """Nonlinear diffusion on half a wave, k = 1, no flux at the ends."""
    h = np.pi / cells
    shape = np.cos((np.arange(cells) + 0.5) * h)

    def full(y):
        two = y.reshape(2, cells)
        return np.vstack([two, 1 - two.sum(axis=0)])

    def rate(_, y):
        x = full(y)
        face = 0.5 * (x[:, 1:] + x[:, :-1])
        flux = number_frame_flux(face, np.diff(potentials(x), axis=1) / h)[:2]
        return (-np.diff(np.pad(flux, ((0, 0), (1, 1))), axis=1) / h).ravel()

    y0 = np.concatenate([x0[0] + delta * shape, np.full(cells, x0[1])])
    sol = solve_ivp(rate, (0, times[-1]), y0, method="BDF", t_eval=times,
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    modes = np.array([2 / cells * (y.reshape(2, cells) @ shape) / delta
                      for y in sol.y.T])
    energies = np.array([np.mean(free_energy(full(y))) for y in sol.y.T])
    return modes, energies - free_energy(x0)


times = np.array([0.0, 0.1, tau_peak, 0.6, tau_back, 2.0, 4.0, 1 / slow, 10.0])
modes_small, _ = simulate(1e-3, times)
linear = np.array([wave(s) for s in times])
sim_error = np.max(np.abs(modes_small - linear))
assert sim_error < 1e-3     # allows for the second-order grid error
delta_large = 0.02
modes_large, energy_large = simulate(delta_large, times)
assert np.all(np.diff(energy_large) < 0) and energy_large[-1] > 0
assert modes_large[2, 0] > 1 and modes_large[-1, 0] < 0.5

# ---- Counterexamples with the same mobility matrix
G_a = np.array([[1.0, 1.0], [1.0, 0.5]])
G_b = np.array([[1.0, 0.0], [0.0, -1.0]])
eig_a = np.sort(np.linalg.eigvals(L @ G_a).real)
eig_b = np.sort(np.linalg.eigvals(L @ G_b).real)
assert (L @ G_a)[0, 0] < 0 and eig_a[0] < 0
assert (L @ G_b)[0, 0] > 0 and eig_b[0] < 0

# ---- Physical scale and neglected effects
D0 = 1e-10                    # cm^2/s
T = 1400.0                    # K
wavelength_um = 10.0
k = 2 * np.pi / (wavelength_um * 1e-4)   # 1/cm
t_unit = 1 / (k**2 * D0)      # s
kT = const.k * T              # J

f_corr = 0.78                 # rough tracer correlation factor, fcc lattice
drift = (frame @ weights)[:2]
L_wind = L + (1 - f_corr) / f_corr * np.outer(drift, drift) / weights.sum()
D_wind = L_wind @ G
eig_wind = np.sort(np.linalg.eigvals(D_wind).real)

a_nm, modulus_GPa = 0.36, 150.0
misfit = np.array([0.02, 0.05])
atom_volume = (a_nm * 1e-9)**3 / 4
G_strain = G + (2 * modulus_GPa * 1e9 * atom_volume
                * np.outer(misfit, misfit) / (g_unit * kT))
D_strain = L @ G_strain
eig_strain = np.sort(np.linalg.eigvals(D_strain).real)
assert eig_wind[0] > 0 and eig_strain[0] > 0

# Nearest-neighbour fcc structure factor along a cube axis, 1 at long waves
phase = k * a_nm * 1e-7 / 2
gradient_change = (2 * (1 - np.cos(phase)) / 3) * np.max(np.abs(excess)) / g_unit
order_curvature = np.linalg.eigvalsh(ideal - excess / 3)[0]  # factor at zone edge
assert gradient_change < 1e-5 and order_curvature > 0
Q_eV, dT = 2.9, 10.0
heat_factor = np.exp(Q_eV * const.e / const.k * (1 / T - 1 / (T + dT)))


def show(m):
    return "(%.3f, %.3f; %.3f, %.3f)" % tuple(np.asarray(m).ravel())


print("L [D0/(6kT)]:", show(L), " G [6kT]:", show(G))
print("D = L G [D0]:", show(D))
print(f"D11 parts L11*G11, L12*G12 [D0]: {L[0,0]*G[0,0]:.1f}, {L[0,1]*G[1,0]:.1f}")
print(f"det L, det G, trace D, det D: {np.linalg.det(L):.3f}, "
      f"{np.linalg.det(G):.3f}, {np.trace(D):.3f}, {np.linalg.det(D):.3f}")
print(f"eigenvalues of D [D0]: slow {slow:.5f}, fast {fast:.5f}")
print("eigenvalues of L:", np.round(np.linalg.eigvalsh(L), 4),
      " of G:", np.round(np.linalg.eigvalsh(G), 4))
print("D from atomic fluxes [D0]:", show(D_atomic))
print("D with component 2 dependent, order 1,3 [D0]:", show(D_13))
print(f"random cases: {tested}; stable with D11<0: {stable_negative}; "
      f"unstable with D11>0: {unstable_positive}")
print("counterexample A: G", show(G_a), "D", show(L @ G_a), "eig", np.round(eig_a, 4))
print("counterexample B: G", show(G_b), "D", show(L @ G_b), "eig", np.round(eig_b, 4))
print("atomic fractions x1,x2,x3:", x0)
print("tracer diffusivities 1,2,3 [cm^2/s]:", " ".join(f"{v*D0:.3e}" for v in tracer))
print(f"regular-solution parameters w12,w13,w23 [kT]: {w12:.4f}, {w13:.4f}, {w23:.4f}")
print(f"least Hessian eigenvalue on composition grid [kT]: {min_curvature:.3f}")
print(f"D0 = {D0:.1e} cm^2/s, T = {T:.0f} K, kT = {kT/const.e:.4f} eV")
print(f"wavelength = {wavelength_um:.1f} um, k = {k:.1f} 1/cm, 1/(k^2 D0) = {t_unit:.1f} s")
print(f"D11 = {D[0,0]*D0:.2e} cm^2/s; eigenvalues {slow*D0:.3e}, {fast*D0:.3e} cm^2/s")
print(f"decay times: slow {t_unit/slow:.0f} s, fast {t_unit/fast:.1f} s")
print(f"c1 weights: slow {weight_slow:.4f}, fast {weight_fast:.4f}")
print(f"peak of c1: tau {tau_peak:.4f}, t {tau_peak*t_unit:.1f} s, "
      f"c1/c1(0) {wave(tau_peak)[0]:.4f}")
print(f"c1 back at its start value: tau {tau_back:.4f}, t {tau_back*t_unit:.1f} s")
print("t [s], c1/c1(0), c2/c1(0), F/F(0), linear theory:")
for s in times:
    print(f"  {s*t_unit:8.1f} {wave(s)[0]:8.4f} {wave(s)[1]:8.4f} {energy(s)/energy(0):8.4f}")
print(f"largest gap, simulation (amplitude 0.001) to linear theory: {sim_error:.1e}")
print(f"simulation, amplitude {delta_large}: c1/c1(0) at linear peak time "
      f"{modes_large[2,0]:.4f}")
print("  its F/F(0) at the same times:", " ".join(f"{v:.4f}" for v in energy_large / energy_large[0]))
print(f"vacancy wind, rough random-alloy estimate (correlation factor {f_corr}): D11 {D_wind[0,0]:.3f} D0, "
      f"eig {eig_wind[0]:.4f}, {eig_wind[1]:.4f} D0")
print(f"strain inputs: biaxial modulus {modulus_GPa:.0f} GPa, lattice parameter {a_nm} nm, misfits {misfit}")
print(f"coherency strain: D11 {D_strain[0,0]:.3f} D0, "
      f"eig {eig_strain[0]:.4f}, {eig_strain[1]:.4f} D0")
print(f"gradient energy, nearest-neighbour interactions: largest change of G entries {gradient_change:.1e} [6kT]")
print(f"least curvature against fcc zone-edge ordering: {order_curvature:.3f} kT")
print(f"temperature error +{dT:.0f} K at {Q_eV} eV: rates times {heat_factor:.3f}")
print("success")
```

Printed output:

```
L [D0/(6kT)]: (1.000, -2.000; -2.000, 5.000)  G [6kT]: (1.000, 1.000; 1.000, 2.000)
D = L G [D0]: (-1.000, -3.000; 3.000, 8.000)
D11 parts L11*G11, L12*G12 [D0]: 1.0, -2.0
det L, det G, trace D, det D: 1.000, 1.000, 7.000, 1.000
eigenvalues of D [D0]: slow 0.14590, fast 6.85410
eigenvalues of L: [0.1716 5.8284]  of G: [0.382 2.618]
D from atomic fluxes [D0]: (-1.000, -3.000; 3.000, 8.000)
D with component 2 dependent, order 1,3 [D0]: (2.000, 3.000; 3.000, 5.000)
random cases: 2998; stable with D11<0: 27; unstable with D11>0: 1313
counterexample A: G (1.000, 1.000; 1.000, 0.500) D (-1.000, 0.000; 3.000, 0.500) eig [-1.   0.5]
counterexample B: G (1.000, 0.000; 0.000, -1.000) D (1.000, 2.000; -2.000, -5.000) eig [-4.2361  0.2361]
atomic fractions x1,x2,x3: [0.2 0.5 0.3]
tracer diffusivities 1,2,3 [cm^2/s]: 2.778e-11 6.389e-10 2.778e-11
regular-solution parameters w12,w13,w23 [kT]: 0.5000, 1.1667, -3.3333
least Hessian eigenvalue on composition grid [kT]: 0.512
D0 = 1.0e-10 cm^2/s, T = 1400 K, kT = 0.1206 eV
wavelength = 10.0 um, k = 6283.2 1/cm, 1/(k^2 D0) = 253.3 s
D11 = -1.00e-10 cm^2/s; eigenvalues 1.459e-11, 6.854e-10 cm^2/s
decay times: slow 1736 s, fast 37.0 s
c1 weights: slow 1.1708, fast -0.1708
peak of c1: tau 0.2869, t 72.7 s, c1/c1(0) 1.0989
c1 back at its start value: tau 1.0802, t 273.6 s
t [s], c1/c1(0), c2/c1(0), F/F(0), linear theory:
       0.0   1.0000   0.0000   1.0000
      25.3   1.0678  -0.2154   0.7730
      72.7   1.0989  -0.3663   0.6709
     152.0   1.0699  -0.4024   0.6075
     273.6   1.0000  -0.3817   0.5280
     506.6   0.8745  -0.3340   0.4037
    1013.2   0.6532  -0.2495   0.2252
    1736.2   0.4307  -0.1645   0.0979
    2533.0   0.2722  -0.1040   0.0391
largest gap, simulation (amplitude 0.001) to linear theory: 2.2e-04
simulation, amplitude 0.02: c1/c1(0) at linear peak time 1.0990
  its F/F(0) at the same times: 1.0000 0.7731 0.6709 0.6074 0.5278 0.4035 0.2251 0.0979 0.0391
vacancy wind, rough random-alloy estimate (correlation factor 0.78): D11 -1.284 D0, eig 0.1461, 8.4655 D0
strain inputs: biaxial modulus 150 GPa, lattice parameter 0.36 nm, misfits [0.02 0.05]
coherency strain: D11 -1.048 D0, eig 0.1459, 7.1226 D0
gradient energy, nearest-neighbour interactions: largest change of G entries 4.7e-09 [6kT]
least curvature against fcc zone-edge ordering: 2.241 kT
temperature error +10 K at 2.9 eV: rates times 1.186
success
```
